**Energy balance of the second-order self-energy for water**

For a closed-shell Hartree-Fock reference, the program tests $\tfrac12\mathrm{Tr}\,\Sigma_2G_0=2E_2$ and $\mathrm{Tr}\,F\delta\gamma=-E_2$. Here $G_0$ is the Hartree-Fock Green's function, $\Sigma_2$ the second-order self-energy, $F$ the Fock matrix, $\delta\gamma$ the density-matrix change from $G_0\Sigma_2G_0$, and $E_2$ the MP2 correlation energy. The program asserts that frequency quadrature reproduces both relations, using $E_2$ from a separate MP2 calculation. It also asserts that diagonalization in the full determinant space at weak coupling gives the same density-matrix change and the factors $2$ and $-1$, within stated tolerances. A Dyson equation with a weak self-energy must give the same two factors. For water in the STO-3G basis, the output shows a self-energy term of $-0.07145$ hartree, a compensation of $+0.03573$ hartree and $E_2=-0.03573$ hartree. At full coupling the determinant calculation gives factors of $2.41$ and $-1.41$ relative to its own correlation energy, so the ratio of $2$ to $-1$ is a second-order result.

## Numerical check

```python
"""
Result under test, for a closed-shell Hartree-Fock (HF) reference:
    (1/2) Tr Sigma2 G0 = 2 E2,   Tr F dgamma = -E2,   sum = E2.
G0: HF Green's function; Sigma2: second-order self-energy built from G0;
E2: MP2 correlation energy; F: Fock matrix; h: one-body Hamiltonian;
dgamma: density-matrix change from G0 Sigma2 G0;
v[gamma]: Hartree plus exchange matrix; Tr includes the frequency integral.
Independent check: full configuration interaction (FCI) for
H(lam) = F + lam*(H-F). All energies are in hartree unless labelled eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, ao2mo
from pyscf.fci import direct_spin1, cistring

# Molecule, HF reference and an independent MP2 calculation
bond, angle = 0.96, 104.5
mol = gto.M(atom=f"O; H 1 {bond}; H 1 {bond} 2 {angle}",
            basis="sto-3g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.conv_tol_grad = 1e-8
mf.kernel()
assert mf.converged
e2 = mp.MP2(mf).run().e_corr
C = mf.mo_coeff
n = C.shape[1]
nocc = mol.nelectron // 2
h = C.T @ mf.get_hcore() @ C
eri = ao2mo.restore(1, ao2mo.kernel(mol, C), n)
gamma0 = np.diag([2.0] * nocc + [0.0] * (n - nocc))


def static_potential(gamma):
    hartree = np.einsum("pqrs,rs->pq", eri, gamma)
    exchange = np.einsum("prsq,rs->pq", eri, gamma)
    return hartree - 0.5 * exchange


def hf_functional(gamma):
    return np.sum(h * gamma) + 0.5 * np.sum(static_potential(gamma) * gamma)


v0 = static_potential(gamma0)
F = h + v0
eps = np.diag(F).copy()
assert np.max(np.abs(F - np.diag(eps))) < 1e-6
mu = 0.5 * (eps[nocc - 1] + eps[nocc])

# Spin orbitals: all alpha, then all beta; antisymmetrized integrals
ns = 2 * n
space, spin = np.arange(ns) % n, np.arange(ns) // n
same = (spin[:, None] == spin[None, :]).astype(float)
chem = eri[np.ix_(space, space, space, space)]
chem = chem * same[:, :, None, None] * same[None, None, :, :]
phys = chem.transpose(0, 2, 1, 3)
anti = phys - phys.transpose(0, 1, 3, 2)
es = eps[space]
occ = np.where(space < nocc)[0]
vir = np.where(space >= nocc)[0]


def self_energy_poles(single, pair):
    couplings, energies = [], []
    for s in single:
        for k, p in enumerate(pair):
            for q in pair[k + 1:]:
                couplings.append(anti[:, s, p, q])
                energies.append(es[p] + es[q] - es[s])
    return np.array(couplings).T, np.array(energies)


Vp, ep = self_energy_poles(occ, vir)   # two particles, one hole
Vh, eh = self_energy_poles(vir, occ)   # two holes, one particle

# Integrals along mu + i*xi, folded onto xi > 0
x, weights = np.polynomial.legendre.leggauss(240)
xi = (1 + x) / (1 - x)
weights = weights * 2 / (1 - x)**2 / np.pi
half_p = half_h = 0.0
dgamma_spin = np.zeros((ns, ns))
for frequency, weight in zip(xi, weights):
    z = mu + 1j * frequency
    g = 1 / (z - es)
    sigma_p = (Vp / (z - ep)) @ Vp.T
    sigma_h = (Vh / (z - eh)) @ Vh.T
    half_p += 0.5 * weight * np.sum(np.diag(sigma_p) * g).real
    half_h += 0.5 * weight * np.sum(np.diag(sigma_h) * g).real
    change = g[:, None] * (sigma_p + sigma_h) * g[None, :]
    dgamma_spin += weight * change.real
half_trace = half_p + half_h
dgamma = dgamma_spin[:n, :n] + dgamma_spin[n:, n:]
one_body = np.sum(h * dgamma)
fock_part = np.sum(v0 * dgamma)
compensation = one_body + fock_part
promoted = np.trace(dgamma[nocc:, nocc:])
ov_max = np.max(np.abs(dgamma[:nocc, nocc:]))
assert abs(half_p - e2) < 1e-7
assert abs(half_h - e2) < 1e-7
assert abs(half_trace - 2 * e2) < 1e-7
assert abs(compensation + e2) < 1e-7
assert abs(np.trace(dgamma)) < 1e-8
assert ov_max > 1e-6

# The frequency-weighted energy formula at G0 returns the HF energy
e_nuc = mol.energy_nuc()
omega_form = np.sum(np.diag(h)[:nocc] + eps[:nocc]) + e_nuc
assert abs(omega_form - mf.e_tot) < 1e-8

# Determinant matrices of F and of the full electronic Hamiltonian
nelec = (nocc, nocc)
nstring = cistring.num_strings(n, nocc)
ndet = nstring**2
absorbed = direct_spin1.absorb_h1e(h, eri, n, nelec, 0.5)
H0, H1 = np.zeros((ndet, ndet)), np.zeros((ndet, ndet))
for k in range(ndet):
    unit = np.zeros(ndet)
    unit[k] = 1.0
    unit = unit.reshape(nstring, nstring)
    H0[:, k] = direct_spin1.contract_1e(F, unit, n, nelec).ravel()
    H1[:, k] = direct_spin1.contract_2e(absorbed, unit, n, nelec).ravel()
assert np.max(np.abs(H1 - H1.T)) < 1e-9


def exact_balance(lam):
    values, vectors = np.linalg.eigh(H0 + lam * (H1 - H0))
    ci = np.ascontiguousarray(vectors[:, 0]).reshape(nstring, nstring)
    gamma, pair_density = direct_spin1.make_rdm12(ci, n, nelec)
    v = static_potential(gamma)
    pair = 0.5 * lam * (np.sum(eri * pair_density) - np.sum(v * gamma))
    static = np.sum((F - lam * v0) * gamma) + 0.5 * lam * np.sum(v * gamma)
    reference = np.sum(F * gamma0) - 0.5 * lam * np.sum(v0 * gamma0)
    assert abs(values[0] - static - pair) < 1e-8
    return pair, static - reference, gamma


lam = 0.005
plus, minus = exact_balance(lam), exact_balance(-lam)
pair_ratio = (plus[0] + minus[0]) / (2 * lam**2 * e2)
static_ratio = (plus[1] + minus[1]) / (2 * lam**2 * e2)
exact_dgamma = ((plus[2] + minus[2]) / 2 - gamma0) / lam**2
density_error = np.linalg.norm(exact_dgamma - dgamma) / np.linalg.norm(dgamma)
# Remaining errors are of relative order lam squared
assert abs(pair_ratio - 2) < 2e-3
assert abs(static_ratio + 1) < 2e-3
assert density_error < 2e-3
fci_pair, fci_static, _ = exact_balance(1.0)
fci_corr = fci_pair + fci_static


# Dyson equation as an eigenproblem, with Sigma2 multiplied by strength
def dyson_balance(strength):
    V = np.sqrt(strength) * np.hstack((Vp, Vh))
    matrix = np.block([[np.diag(es), V],
                       [V.T, np.diag(np.concatenate((ep, eh)))]])
    poles, vectors = np.linalg.eigh(matrix)
    filled = poles < mu
    amplitude = vectors[:ns, filled]
    gs = amplitude @ amplitude.T
    pair = 0.5 * (np.sum(poles[filled] * np.sum(amplitude**2, axis=0))
                  - np.sum(es * np.diag(gs)))
    gamma = gs[:n, :n] + gs[n:, n:]
    static = hf_functional(gamma) - hf_functional(gamma0)
    return pair, static, np.trace(gamma)


strength = 1e-4
weak_pair, weak_static, _ = dyson_balance(strength)
weak_pair_ratio = weak_pair / (strength * e2)
weak_static_ratio = weak_static / (strength * e2)
# Remaining errors are of relative order strength
assert abs(weak_pair_ratio - 2) < 2e-3
assert abs(weak_static_ratio + 1) < 2e-3
dyson_pair, dyson_static, dyson_number = dyson_balance(1.0)

ev = physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Water, basis STO-3G, all electrons correlated")
show("O-H distance", bond, "angstrom", 2)
show("H-O-H angle", angle, "degree", 1)
print(f"Spatial orbitals: {n}; electrons: {mol.nelectron}")
print(f"Determinants in FCI: {ndet}")
show("Highest occupied orbital energy", eps[nocc - 1])
show("Lowest virtual orbital energy", eps[nocc])
show("HF total energy", mf.e_tot)
show("(1/2)Tr[(h+omega)G0] plus nuclear repulsion", omega_form)
show("MP2 correlation energy E2", e2)
show("MP2 correlation energy E2", e2 * ev, "eV", 4)
show("Half trace, two-particle-one-hole part", half_p)
show("Half trace, two-hole-one-particle part", half_h)
show("Half trace of Sigma2 G0", half_trace)
show("Half trace of Sigma2 G0", half_trace * ev, "eV", 4)
show("Half trace divided by E2", half_trace / e2, "(no unit)")
show("One-body change Tr h dgamma", one_body)
show("Fock-potential change Tr v[gamma0] dgamma", fock_part)
show("Compensation Tr F dgamma", compensation)
show("Compensation divided by E2", compensation / e2, "(no unit)")
show("Sum of half trace and compensation", half_trace + compensation)
show("Electrons moved to virtual orbitals", promoted, "electrons")
show("Largest occupied-virtual |dgamma|", ov_max, "(no unit)")
show("HF total plus half trace (double counted)", mf.e_tot + half_trace)
show("MP2 total energy", mf.e_tot + e2)
show("Small coupling lam in FCI", lam, "(no unit)", 3)
show("FCI pair part / (lam^2 E2)", pair_ratio, "(no unit)")
show("FCI static part / (lam^2 E2)", static_ratio, "(no unit)")
print(f"Relative dgamma difference, FCI and G0: {density_error:.2e}")
show("FCI pair part at lam=1", fci_pair)
show("FCI static part at lam=1", fci_static)
show("FCI correlation energy", fci_corr)
show("FCI pair part / correlation energy", fci_pair / fci_corr, "(no unit)")
show("FCI static part / correlation energy", fci_static / fci_corr, "(no unit)")
print(f"Weak Dyson factor on Sigma2: {strength:.1e}")
show("Weak Dyson pair part / (factor E2)", weak_pair_ratio, "(no unit)")
show("Weak Dyson static part / (factor E2)", weak_static_ratio, "(no unit)")
show("Full Dyson pair part", dyson_pair)
show("Full Dyson static part", dyson_static)
show("Full Dyson sum", dyson_pair + dyson_static)
show("Full Dyson electron number", dyson_number, "electrons")
print("verified")
```

Output:

```
Water, basis STO-3G, all electrons correlated
O-H distance: 0.96 angstrom
H-O-H angle: 104.5 degree
Spatial orbitals: 7; electrons: 10
Determinants in FCI: 441
Highest occupied orbital energy: -0.391074 hartree
Lowest virtual orbital energy: 0.602918 hartree
HF total energy: -74.963319 hartree
(1/2)Tr[(h+omega)G0] plus nuclear repulsion: -74.963319 hartree
MP2 correlation energy E2: -0.035726 hartree
MP2 correlation energy E2: -0.9721 eV
Half trace, two-particle-one-hole part: -0.035726 hartree
Half trace, two-hole-one-particle part: -0.035726 hartree
Half trace of Sigma2 G0: -0.071451 hartree
Half trace of Sigma2 G0: -1.9443 eV
Half trace divided by E2: 2.000000 (no unit)
One-body change Tr h dgamma: 0.080088 hartree
Fock-potential change Tr v[gamma0] dgamma: -0.044362 hartree
Compensation Tr F dgamma: 0.035726 hartree
Compensation divided by E2: -1.000000 (no unit)
Sum of half trace and compensation: -0.035726 hartree
Electrons moved to virtual orbitals: 0.026497 electrons
Largest occupied-virtual |dgamma|: 0.011916 (no unit)
HF total plus half trace (double counted): -75.034770 hartree
MP2 total energy: -74.999045 hartree
Small coupling lam in FCI: 0.005 (no unit)
FCI pair part / (lam^2 E2): 2.000008 (no unit)
FCI static part / (lam^2 E2): -1.000006 (no unit)
Relative dgamma difference, FCI and G0: 1.39e-04
FCI pair part at lam=1: -0.120210 hartree
FCI static part at lam=1: 0.070374 hartree
FCI correlation energy: -0.049836 hartree
FCI pair part / correlation energy: 2.412121 (no unit)
FCI static part / correlation energy: -1.412121 (no unit)
Weak Dyson factor on Sigma2: 1.0e-04
Weak Dyson pair part / (factor E2): 1.999999 (no unit)
Weak Dyson static part / (factor E2): -0.999999 (no unit)
Full Dyson pair part: -0.071174 hartree
Full Dyson static part: 0.035401 hartree
Full Dyson sum: -0.035773 hartree
Full Dyson electron number: 9.999988 electrons
verified
```
